# Nickel gathered from the sides and the reverse linewidth effect: test program

```python
"""Reverse linewidth effect in nickel silicide.
Result under test: a line of width W that takes up its own nickel (thickness t)
and all nickel within d of each edge has the mean effective nickel thickness
    t_eff = t * (1 + 2 d / W),
so that t_eff = 2 t when W = 2 d.  The silicide is then thicker, and its sheet
resistance lower, on narrower lines, provided that the reaction is finished.
Symbols: D lateral diffusivity of nickel on the insulator, tau anneal time,
K parabolic growth constant (h^2 = K tau), h silicide thickness.
Lengths in nm, times in s, resistivity in ohm nm (1 microohm cm = 10 ohm nm).
Material parameters are rough typical values.
The growth model lets NiSi form directly.  It assumes that side nickel spreads
across the line at once and that unreacted nickel in the line does not hold
back collection; otherwise less silicide may form in the same time.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal, solve_banded

film = 10.0            # deposited nickel thickness, nm
line = 50.0            # line width, nm
reach = 25.0           # collection length on each side, nm
anneal = 30.0          # anneal time, s
short_anneal = 10.0    # s
growth_K = 100.0       # nm^2/s, rough, near 600 K
vol_ni, vol_si, vol_nisi, vol_ni2si = 0.011, 0.020, 0.024, 0.033  # nm^3, rough
rho_nisi, rho_ni2si = 150.0, 240.0    # ohm nm, rough
free_path = 5.0        # electron mean free path in NiSi, nm, rough
spread = 25.0          # reaction length of side nickel inside the line, nm
line_height = 100.0    # silicon height, nm
swell = vol_nisi / vol_ni
diffusivity = np.pi * reach**2 / (4 * anneal)


def effective_nickel(width, side=reach):
    return film * (1 + 2 * side / width)


def simulated_effective_nickel(width):
    """Diffusion over the whole film; nickel is trapped where silicon lies."""
    dx, dt, margin, trap_rate = 0.25, 0.01, 200.0, 2000.0
    n = int(round((width + 2 * margin) / dx))
    x = (np.arange(n) + 0.5) * dx - (width / 2 + margin)
    hop = diffusivity * dt / dx**2
    bands = np.full((3, n), -hop)
    bands[1] = 1 + 2 * hop + trap_rate * dt * (np.abs(x) < width / 2)
    bands[1, 0] -= hop
    bands[1, -1] -= hop
    mobile = np.ones(n)
    for _ in range(int(round(anneal / dt))):
        mobile = solve_banded((1, 1), bands, mobile)
    return film * (n - mobile.sum()) * dx / width


# Finite cells and a finite trap rate both lower the uptake: tolerance 1 percent.
simulated = {}
for width in (25.0, 50.0, 100.0, 200.0):
    simulated[width] = simulated_effective_nickel(width)
    assert abs(simulated[width] / effective_nickel(width) - 1) < 0.01


def collected_per_edge(gap):
    """Length of film collected by each of two absorbing edges, by matrix."""
    n = 600
    dx = gap / n
    diagonal = np.full(n, 2.0)
    diagonal[[0, -1]] = 3.0
    values, vectors = eigh_tridiagonal(diagonal, -np.ones(n - 1))
    decay = np.exp(-values * diffusivity * anneal / dx**2)
    left = np.sum(decay * vectors.sum(axis=0)**2)
    return (n - left) * dx / 2


def collected_series(gap):
    m = np.arange(1, 400, 2)
    terms = 8 / (np.pi * m)**2 * np.exp(
        -(m * np.pi / gap)**2 * diffusivity * anneal)
    return gap / 2 * (1 - terms.sum())


isolated = collected_per_edge(600.0)
assert abs(isolated / (2 * np.sqrt(diffusivity * anneal / np.pi)) - 1) < 1e-3
for gap in (50.0, 100.0, 200.0):
    assert abs(collected_per_edge(gap) / collected_series(gap) - 1) < 1e-3
dense_reach = collected_per_edge(50.0)
assert dense_reach < 25.0


def nickel_limit(width, time):
    return swell * effective_nickel(width, reach * np.sqrt(time / anneal))


def silicide(width, time):
    return min(np.sqrt(growth_K * time), nickel_limit(width, time))


def stepped_silicide(width, time):
    """March dh/dtau = K/(2h), never using more nickel than has arrived."""
    dt, h = 0.001, 0.5
    for step in range(1, int(round(time / dt)) + 1):
        arrived = swell * film * (
            1 + 2 * reach * (step * dt / anneal)**0.5 / width)
        h = min(arrived, h + growth_K * dt / (2 * h))
    return h


for width in (25.0, 50.0, 200.0, 1000.0):
    for time in (short_anneal, anneal):
        assert abs(stepped_silicide(width, time) / silicide(width, time) - 1) < 2e-3
crossover = 2 * reach / (np.sqrt(growth_K * anneal) / (swell * film) - 1)
assert stepped_silicide(0.9 * crossover, anneal) < 0.98 * nickel_limit(
    0.9 * crossover, anneal)
assert abs(stepped_silicide(1.1 * crossover, anneal) / nickel_limit(
    1.1 * crossover, anneal) - 1) < 2e-3


def added_profile(width):
    """Added nickel across the line: inflow at both edges, first-order uptake."""
    n = 2001
    dx = width / n
    hop = (spread / dx)**2
    bands = np.full((3, n), -hop)
    bands[1] = 1 + 2 * hop
    bands[1, [0, -1]] -= hop
    inflow = np.zeros(n)
    inflow[[0, -1]] = film * reach / dx
    return solve_banded((1, 1), bands, inflow)


added = added_profile(line)
scale = film * reach / spread
assert abs(added[1000] - scale / np.sinh(line / (2 * spread))) < 0.01
assert abs(added[0] - scale / np.tanh(line / (2 * spread))) < 0.02
assert abs(film + added.mean() - effective_nickel(line)) < 1e-5
strip_conductance = np.mean(swell * (film + added) / rho_nisi)
wide_centre = film + added_profile(1000.0)[1000]
assert wide_centre - film < 0.01


def conductivity_ratio(width, height):
    """Average over positions and directions, diffuse walls, from free paths."""
    pos = (np.arange(50) + 0.5) / 50
    ang = (np.arange(24) + 0.5) / 24
    cosine = ang[:, None]
    sine = np.sqrt(1 - cosine**2)
    vx, vy = sine * np.cos(ang * np.pi / 2), sine * np.sin(ang * np.pi / 2)
    px = (pos * width)[:, None, None, None]
    py = (pos * height)[None, :, None, None]
    path = np.minimum(px / vx, py / vy)
    lost = np.mean(cosine**2 * np.exp(-path / free_path))
    return 1 - lost / np.mean(cosine**2)


t_eff = effective_nickel(line)
h_wide, h_line = swell * film, silicide(line, anneal)
r_wide, r_line = rho_nisi / h_wide, rho_nisi / h_line
assert abs(1 / strip_conductance / r_line - 1) < 1e-5
ratio_wide = conductivity_ratio(1e9, h_wide)
ratio_line = conductivity_ratio(line, h_line)
# First-order wall loss; the corner term is of order (free path)^2/(area).
for ratio, inverse in ((ratio_wide, 1 / h_wide),
                       (ratio_line, 1 / h_line + 1 / line)):
    assert abs(ratio - (1 - 0.375 * free_path * inverse)) < 0.008
silicon_used = t_eff * vol_si / vol_ni
assert silicon_used < line_height
h_rich = t_eff * vol_ni2si / (2 * vol_ni)
r_rich = rho_ni2si / h_rich
assert r_rich > r_wide
widths = (25.0, 50.0, 100.0, 200.0, 1000.0)
resistances = [rho_nisi / stepped_silicide(w, anneal) for w in widths]
assert all(a < b for a, b in zip(resistances, resistances[1:]))

print(f"Deposited nickel thickness: {film:.1f} nm")
print(f"Line width: {line:.1f} nm; collection length per side: {reach:.1f} nm")
print(f"Effective nickel thickness: {t_eff:.1f} nm = {10*t_eff:.0f} angstrom")
print(f"Ratio to deposited thickness: {t_eff/film:.2f}")
print(f"Same from film diffusion simulation: {simulated[line]:.2f} nm")
print(f"Nickel atoms per nm of line: {film*(line+2*reach)/vol_ni:.0f}")
print(f"Atomic volumes Ni, Si: {1e3*vol_ni:.0f}, {1e3*vol_si:.0f} angstrom^3")
print(f"Formula volumes NiSi, Ni2Si: {1e3*vol_nisi:.0f}, "
      f"{1e3*vol_ni2si:.0f} angstrom^3")
print(f"NiSi thickness per nickel thickness: {swell:.3f}")
print(f"Si thickness used per nickel thickness: {vol_si/vol_ni:.3f}")
print(f"Silicon used, wide line: {film*vol_si/vol_ni:.1f} nm")
print(f"Silicon used, 50 nm line: {silicon_used:.1f} nm "
      f"of {line_height:.0f} nm height")
print(f"NiSi thickness, wide line: {h_wide:.1f} nm")
print(f"NiSi thickness, 50 nm line: {h_line:.1f} nm")
print(f"NiSi resistivity: {rho_nisi/10:.0f} microohm cm")
print(f"Sheet resistance, wide line: {r_wide:.2f} ohm/square")
print(f"Sheet resistance, 50 nm line: {r_line:.2f} ohm/square")
print(f"Anneal time: {anneal:.0f} s; growth constant: {growth_K:.0f} nm^2/s")
print(f"Diffusivity giving this reach: {diffusivity:.2f} nm^2/s "
      f"= {diffusivity*1e-14:.2e} cm^2/s")
print(f"Collection length from matrix solution: {isolated:.2f} nm")
print(f"Growth possible in {anneal:.0f} s: {np.sqrt(growth_K*anneal):.1f} nm")
print(f"Width below which time is the limit (free collection, fast spreading): {crossover:.1f} nm")
print("Width nm | effective Ni nm | NiSi nm | ohm/square (30 s anneal)")
for w in widths:
    h = silicide(w, anneal)
    print(f"{w:7.0f} | {effective_nickel(w):6.2f} | {h:6.2f} | {rho_nisi/h:5.2f}")
print("Neglected effects, sized for the 50 nm line:")
print(f"Gap of 50 nm on each side: collected per edge {dense_reach:.2f} nm, "
      f"effective Ni {effective_nickel(line, dense_reach):.2f} nm")
short_reach = reach * np.sqrt(short_anneal / anneal)
print(f"Anneal of {short_anneal:.0f} s: collection length {short_reach:.1f} nm")
print(f"  nickel would allow NiSi of {nickel_limit(line, short_anneal):.1f} nm")
print(f"  time allows NiSi of {np.sqrt(growth_K*short_anneal):.1f} nm")
print(f"  ratio to fully reacted deposited film: "
      f"{silicide(line, short_anneal)/h_wide:.2f}")
print(f"Reaction length of side nickel in line: {spread:.0f} nm")
print(f"  effective Ni at centre: {film+added[1000]:.1f} nm")
print(f"  effective Ni at edge: {film+added[0]:.1f} nm")
print(f"  effective Ni at centre of 1000 nm line: {wide_centre:.1f} nm")
print(f"Side film half as thick: effective Ni "
      f"{effective_nickel(line, 0.5*reach):.1f} nm")
print(f"Electron mean free path: {free_path:.0f} nm")
print(f"  wide line with surface scattering: {r_wide/ratio_wide:.2f} ohm/square")
print(f"  50 nm line with surface scattering: {r_line/ratio_line:.2f} ohm/square")
print(f"Ni2Si resistivity: {rho_ni2si/10:.0f} microohm cm")
print(f"  50 nm line left as Ni2Si: {h_rich:.1f} nm, {r_rich:.2f} ohm/square")
print("done: every assertion held")
```

Running it gives:

```
Deposited nickel thickness: 10.0 nm
Line width: 50.0 nm; collection length per side: 25.0 nm
Effective nickel thickness: 20.0 nm = 200 angstrom
Ratio to deposited thickness: 2.00
Same from film diffusion simulation: 19.94 nm
Nickel atoms per nm of line: 90909
Atomic volumes Ni, Si: 11, 20 angstrom^3
Formula volumes NiSi, Ni2Si: 24, 33 angstrom^3
NiSi thickness per nickel thickness: 2.182
Si thickness used per nickel thickness: 1.818
Silicon used, wide line: 18.2 nm
Silicon used, 50 nm line: 36.4 nm of 100 nm height
NiSi thickness, wide line: 21.8 nm
NiSi thickness, 50 nm line: 43.6 nm
NiSi resistivity: 15 microohm cm
Sheet resistance, wide line: 6.87 ohm/square
Sheet resistance, 50 nm line: 3.44 ohm/square
Anneal time: 30 s; growth constant: 100 nm^2/s
Diffusivity giving this reach: 16.36 nm^2/s = 1.64e-13 cm^2/s
Collection length from matrix solution: 25.00 nm
Growth possible in 30 s: 54.8 nm
Width below which time is the limit (free collection, fast spreading): 33.1 nm
Width nm | effective Ni nm | NiSi nm | ohm/square (30 s anneal)
     25 |  30.00 |  54.77 |  2.74
     50 |  20.00 |  43.64 |  3.44
    100 |  15.00 |  32.73 |  4.58
    200 |  12.50 |  27.27 |  5.50
   1000 |  10.50 |  22.91 |  6.55
Neglected effects, sized for the 50 nm line:
Gap of 50 nm on each side: collected per edge 22.08 nm, effective Ni 18.83 nm
Anneal of 10 s: collection length 14.4 nm
  nickel would allow NiSi of 34.4 nm
  time allows NiSi of 31.6 nm
  ratio to fully reacted deposited film: 1.45
Reaction length of side nickel in line: 25 nm
  effective Ni at centre: 18.5 nm
  effective Ni at edge: 23.1 nm
  effective Ni at centre of 1000 nm line: 10.0 nm
Side film half as thick: effective Ni 15.0 nm
Electron mean free path: 5 nm
  wide line with surface scattering: 7.52 ohm/square
  50 nm line with surface scattering: 3.72 ohm/square
Ni2Si resistivity: 24 microohm cm
  50 nm line left as Ni2Si: 30.0 nm, 8.00 ohm/square
done: every assertion held
```
